# Why series resistance can reverse a capacitance transient: a two-element circuit

**Question.** After a filling pulse, an electron trap in an n-type Schottky diode emits its electrons and the depletion capacitance rises. Yet a capacitance meter connected to a diode with a large series resistance can show a falling capacitance, as if the trap had emitted holes. How can a resistor that does not change in time reverse the sign of a change in capacitance?

**Answer.** The meter does not sense the junction capacitance directly. It applies a small alternating voltage, picks out the part of the current that runs a quarter period ahead of that voltage, and converts this quadrature part into a capacitance as if the sample were a capacitor with a conductance in parallel. This is the parallel reading.

Let the sample really be a capacitor in series with a resistor. When the capacitance grows, two things happen. The impedance falls, so the current grows. The resistor also takes a larger share of the voltage, so the current turns towards being in phase with the applied voltage, and a smaller fraction of it is in quadrature. With a small resistance the growth wins. With a large one the current is already limited by the resistor and can hardly grow, while its phase still turns. The quadrature current then falls as the capacitance rises.

## The true transient

Let $N_d$ be the shallow donor density and $N_t$ the density of an acceptor-like trap, negative when filled and neutral when empty. Suppose that the pulse fills all traps in the depletion region and that they then empty at the rate $e$. The net positive charge density, in units of the elementary charge $q$, is

$$N(t)=N_d-N_t e^{-et}.$$

For uniform charge, integrating Poisson's equation twice gives the total band bending $V$, the sum of built-in voltage and reverse bias:

$$V=\frac{qNW^2}{2\varepsilon},\qquad W=\sqrt{\frac{2\varepsilon V}{qN}} .$$

At the test frequency the traps cannot follow, and only the free electrons at the depletion edge respond. If the edge moves by $dW$ where the electron density is $n$, the charge changes by $qnA\,dW$ over the area $A$. This charge sits at the distance $W$ from the metal, so the voltage changes by $qnW\,dW/\varepsilon$. The ratio is

$$C=\frac{\varepsilon A}{W}\propto\sqrt{N}.$$

As the traps empty, $N$ rises, $W$ shrinks at fixed bias and $C$ rises. For $N_t\ll N_d$ the relative rise is $\Delta C/C\simeq N_t/2N_d$.

## The circuit and its reading

Take the time factor $e^{j\omega t}$ and a constant series resistance $R$. Emission is assumed slow compared with both $\omega$ and $1/RC$, so the circuit is in its steady alternating state for each momentary value of $C$. With $Q=\omega RC$,

$$Z=R+\frac{1}{j\omega C}=\frac{1+jQ}{j\omega C},\qquad
Y=\frac1Z=\frac{j\omega C(1-jQ)}{1+Q^2}=\frac{\omega CQ+j\omega C}{1+Q^2}.$$

The meter interprets $Y$ as $G_m+j\omega C_m$. Therefore

$$C_m=\frac{C}{1+Q^2},\qquad G_m=\frac{\omega CQ}{1+Q^2}=\frac1R\,\frac{Q^2}{1+Q^2}.$$

Since $Q$ is proportional to $C$, $dQ/dC=\omega R$, and the quotient rule gives

$$\frac{dC_m}{dC}=\frac{(1+Q^2)-C\,(2Q\,\omega R)}{(1+Q^2)^2}=\frac{1-Q^2}{(1+Q^2)^2}.$$

In this circuit a small transient is reversed when $\omega RC>1$. The resistance has to exceed $1/\omega C$; its value in ohms decides nothing by itself.

The two competing effects can be separated. The current amplitude is proportional to $|Y|=\omega C/\sqrt{1+Q^2}$. Its quadrature fraction is $\sin\theta=\operatorname{Im}Y/|Y|=1/\sqrt{1+Q^2}$, where $\theta$ is the angle by which the current leads. Because $d\ln Q=d\ln C$,

$$\frac{d\ln|Y|}{d\ln C}=1-\frac{Q^2}{1+Q^2}=\frac{1}{1+Q^2},\qquad
\frac{d\ln\sin\theta}{d\ln C}=-\frac{Q^2}{1+Q^2}.$$

The first term is the growth of the current and the second is its rotation. Their sum, $(1-Q^2)/(1+Q^2)$, changes sign at $Q=1$.

There is also a geometrical picture. From $Y=(1/R)\,jQ/(1+jQ)$,

$$Y-\frac{1}{2R}=\frac{1}{2R}\,\frac{-1+jQ}{1+jQ},$$

whose modulus is $1/2R$. As $C$ grows, $Y$ moves along a semicircle from the origin towards $1/R$ on the real axis. Its height is $\omega C_m$. The top lies at $Q=1$, where $C_m=1/(2\omega R)$; beyond it the point descends.

Two limits fix the meaning. For $Q\ll1$, $C_m\simeq C$ and the transient is read correctly. For $Q\gg1$, $C_m\simeq1/(\omega^2R^2C)$: the reading is inversely proportional to the capacitance, and $\Delta C_m\simeq-\Delta C/Q^2$ is reversed but weak. The strongest reversal lies between. With $u=Q^2$, the derivative of $(1-u)/(1+u)^2$ is $(u-3)/(1+u)^3$, so the slope has its minimum, $-1/8$, at $Q=\sqrt3$.

## A transient that crosses the maximum

Let $C$ go from $C_1$ to $C_2$, with $Q_i=\omega RC_i$. On a common denominator,

$$C_{m2}-C_{m1}=\frac{C_2-C_1+C_2Q_1^2-C_1Q_2^2}{(1+Q_1^2)(1+Q_2^2)} .$$

Here $C_2Q_1^2-C_1Q_2^2=\omega^2R^2C_1C_2(C_1-C_2)$, hence

$$C_{m2}-C_{m1}=\frac{(C_2-C_1)(1-\omega^2R^2C_1C_2)}{(1+Q_1^2)(1+Q_2^2)} .$$

The net change vanishes when $\omega R\sqrt{C_1C_2}=1$. The trace is not flat even then: it rises to the maximum and falls back.

If the transient ends at $Q_2=1$, write $C=C_2(1-x)$ with $x$ small and decaying as $e^{-et}$. The distance from the final reading is

$$\frac{1}{\omega R}\left[\frac12-\frac{1-x}{1+(1-x)^2}\right]=\frac{1}{\omega R}\,\frac{x^2}{2(2-2x+x^2)}\simeq\frac{x^2}{4\omega R}.$$

The linear signal is gone. The remainder decays as $e^{-2et}$, so the apparent emission rate is twice the true one.

## Recognizing and undoing the reversal

The meter also supplies $G_m$, and the ratio

$$D=\frac{G_m}{\omega C_m}=Q$$

is the dissipation factor. In the two-element circuit, $D>1$ is the condition for reversal, and $C=C_m(1+D^2)$ recovers the true capacitance at each instant. A meter set to its series reading performs this conversion, because $-1/(\omega\operatorname{Im}Z)=C$.

A second sign comes from the conductance. $G_m$ rises with $C$ at every $Q$. If $C_m$ falls while $G_m$ rises, the true capacitance is rising and the reading is reversed. If both fall, the true capacitance is falling, as it does for hole emission in n-type material.

These rules assume negligible leakage, constant $R$ and no stray capacitance in parallel with the whole sample. A stray capacitance adds to $C_m$ and lowers $D$, so a reversed reading can then have $D<1$, and it must be subtracted before the rules are used. With a leakage conductance $G$ across the junction,

$$Y=\frac{G+j\omega C}{1+RG+jQ},\qquad C_m=\frac{C(1+RG)-CRG}{(1+RG)^2+Q^2}=\frac{C}{(1+RG)^2+Q^2}.$$

Differentiation gives the numerator $(1+RG)^2-Q^2$, so reversal now needs $Q>1+RG$. The simple relation $D=Q$ no longer holds.

If instead $R$ varies with the depletion width, let $s=d\ln R/d\ln C$. Then $d\ln Q=(1+s)\,d\ln C$ and

$$\frac{d\ln C_m}{d\ln C}=1-\frac{2Q^2(1+s)}{1+Q^2}=\frac{1-Q^2(1+2s)}{1+Q^2}.$$

Reversal requires $Q^2(1+2s)>1$, which is impossible for $s\le-1/2$.

## A lateral Ga2O3 diode

In a thin film on a semi-insulating substrate the current must run along the film, which gives a large resistance a plain physical origin. Take a Ga2O3 film 1000 nm thick, with relative permittivity 10, effective mass 0.28 electron masses and mobility 100 cm²/Vs, all rough values. Let $N_d=5\times10^{16}$ cm⁻³ and $N_t=10^{15}$ cm⁻³. The Schottky strip is 400 µm wide and 100 µm long in the direction of the current, and a gap of 800 µm separates it from the ohmic contact, whose own resistance is neglected.

A built-in voltage of 1 V and a reverse bias of 4 V give $V=5$ V and a final $W=332.5$ nm. The true capacitance rises from 10.546 to 10.653 pF, by 107.1 fF.

At 360 K, a trap 0.80 eV deep with a capture cross-section $\sigma_t=10^{-14}$ cm² emits at the rate $e=\sigma_t v_{th}N_c\,e^{-E_t/kT}=7.46$ s⁻¹. Here $v_{th}=\sqrt{3kT/m}$, $N_c$ is the effective density of conduction-band states, and the trap degeneracy factor is set to one.

Where the traps are filled, the electron density is $n=N_d-N_t$ and the conductivity is $\sigma=qn\mu$. The gap of length $L$ in a film of width $w$ and thickness $t_f$ contributes

$$R_a=\frac{L}{w\sigma t_f}=25.48\ \text{k}\Omega .$$

Under the strip, of length $\ell$, the current builds up linearly from zero at the far end. The dissipated power is then that of the full current in one third of the film resistance, since $\int_0^1 y^2dy=1/3$:

$$R_u=\frac{\ell}{3w\sigma(t_f-W)}=1.59\ \text{k}\Omega .$$

The sum is $R=27.07$ kΩ. At 1 MHz,

$$Q=2\pi(10^6\ \text{s}^{-1})(27.07\times10^{3}\ \Omega)(10.653\times10^{-12}\ \text{F})=1.812 .$$

With the unrounded $Q$, the final reading is $10.653/(1+Q^2)=2.488$ pF, down from 2.501 pF at the start. The measured change is $-13.3$ fF, where the junction itself changes by $+107.1$ fF. For each percent of rise in $C$, the current amplitude grows by 0.23 percent and its quadrature fraction shrinks by 0.77 percent. Because $Q$ is close to $\sqrt3$, the slope of $-0.1245$ is nearly the strongest reversal possible in this circuit. The circuit's settling time, $RC=0.288$ µs, is tiny beside $1/e$, about 0.13 s.

Read naively, the falling trace suggests a minority-carrier trap of density

$$2N_d\frac{|\Delta C_m|}{C_m}=2(5\times10^{16})\frac{0.01334}{2.4878}=5.4\times10^{14}\ \text{cm}^{-3}.$$

The type is wrong, and the density is about half the true one. With the single emission rate assumed here, the time constant is nearly right: the distances from the final reading at $0.5/e$ and $1.5/e$ give 1.002 times the true rate.

With everything else fixed, lowering the test frequency to 100 kHz restores a rise, of 97.2 fF. Below 552 kHz the whole trace rises, and above 557.6 kHz the whole trace falls. Between them it has a hump, with zero net change at 554.8 kHz. These second-order signals are very small: the hump at 554.8 kHz is 0.07 fF high, and at 552 kHz the remainder that decays at twice the emission rate amounts to 0.27 fF. In practice the trace nearly vanishes in this window.

The sign can also depend on temperature through $R$. At 1 MHz, with capacitance and carrier density held fixed, a mobility above 181 cm²/Vs would restore the normal sign. If the mobility passes this value during a temperature scan, peaks on its two sides appear with opposite signs.

## How far the model can be trusted here

The permittivity, mass and mobility are near those of real Ga2O3, and the doping is realistic for a film. The 800 µm gap is long for a practical device and was chosen to make $R$ large. A vertical diode with good contacts has a much shorter and wider current path, and this example does not imply reversal there.

The assumption of constant, lumped resistance moves the result moderately. As $W$ shrinks, the conducting film under the strip thickens, which gives $s=-0.029$ and weakens the reversal. Treating that film as a distributed resistor-capacitor line of total resistance $3R_u$, with $W$ varying, changes the measured signal from $-13.3$ to $-12.1$ fF. The formula with $s$ alone gives about $-12.2$ fF, so the varying resistance accounts for most of the shift. The thresholds move as well. The hump window shifts from 552–558 kHz to about 569–575 kHz, which is three times its own width, and the doubled apparent rate moves with its lower end. The net change vanishes at $D\approx1.04$ instead of close to 1, and the mobility that restores the normal sign falls from 181 to about 176 cm²/Vs.

Depletion at the film's own faces matters more. A band bending of 1 V at a face removes 150 nm. Depleting both faces in the gap and the back face under the strip, and allowing for donors 0.036 eV deep that leave 94 percent of the expected free electrons, raises $Q$ to 2.73. The signal becomes $-9.7$ fF: the diode is further beyond the threshold, but past the strongest reversal at $\sqrt3$.

The largest of the corrections estimated here concerns the amplitude. Within about $\lambda=121$ nm of the depletion edge the trap level stays below the Fermi level, and these traps remain filled. A charge at depth $x$ contributes to the band bending in proportion to $x$. A filling pulse to zero bias, with depletion width $W_p=W/\sqrt5$, leaves the traps at depths below $W_p-\lambda$ empty, because there the trap level stays above the Fermi level even during the pulse. Only the traps between $W_p-\lambda$ and $W-\lambda$ are filled and later emit. Integrating $x$ over this range, and dividing by the integral from $0$ to $W$ that was assumed before, shows that the true signal is multiplied to first order in $N_t/N_d$ by

$$\frac{(W-\lambda)^2-(W_p-\lambda)^2}{W^2}\simeq0.40 .$$

Applied alone, this correction shrinks the measured signal in nearly the same proportion, from $-13.3$ to roughly $-5$ fF; together with the depleted faces and incomplete ionization above it leaves about $-4$ fF. The sign stays reversed in both cases.

The effects of field and leakage can also be estimated. The one-dimensional peak field under the strip, $2V/W=0.30$ MV/cm, is far below the breakdown field of several MV/cm expected for this material. With a tunnelling time $\tau=\hbar/2kT$, the estimate $\exp(q^2F^2\tau^3/3m\hbar)$ for phonon-assisted emission raises the rate by a factor of 1.4 at that field $F$. The field falls towards the depletion edge, so the emitting traps have a spread of rates, and the two-point estimate used above gives about 1.12 times the zero-field rate. At the metal edge of a lateral diode the field is higher. For a square-cornered metal on an undepleted surface it is roughly 0.8 MV/cm at 10 nm below the edge and 0.55 MV/cm at 20 nm, and it is back near 0.33 MV/cm at 50 nm. This rim is a very small part of the strip area. With the bias on the junction held fixed, the leakage conductance would have to reach $(Q-1)/R=30$ µS to restore the normal sign at 1 MHz. At fixed applied bias, an ohmic leak of this size also drops part of the bias across $R$, which raises $C$ and $Q$; about 55 µS is then needed.

Numbers in the example were calculated in double precision.
